# Why a band-bottom electron gets its optical-phonon linewidth from heat: verification in Python

```python
"""
Result under test: an electron at the bottom of an empty, isolated parabolic
band, coupled to optical phonons of energy w0, has the second-order linewidth
    Gamma = n * 2 pi sum_q |g_q|^2 delta(q^2/2m - w0),
which is zero at T = 0; for polar (Froehlich) coupling Gamma = 2 alpha w0 n.
Symbols: n = Bose occupation, f = electron occupation of the final state,
alpha = polar coupling constant, m = band mass, Gamma = -2 Im(self-energy),
eta = smearing (imaginary energy) in the self-energy denominators.
Scaled units in the model tests: w0 = 1, 2m = 1, hbar = 1; there the polar
coupling summed over directions is sum_q |g_q|^2 -> (2 alpha/pi) int dq.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq
from scipy.special import expit, ndtr

hartree_meV = sc.physical_constants["Hartree energy in eV"][0] * 1e3
bohr = sc.physical_constants["Bohr radius"][0]
kB_meV = sc.k / sc.e * 1e3
meV = 1e-3 * sc.e


def bose(energy_meV, T):
    return 0.0 if T == 0 else 1 / np.expm1(energy_meV / (kB_meV * T))


# ---- Test: thermal weights n+f and n+1-f from operator moments -------------
def thermal_weights(x, level, mu, g=0.3, nb=40):
    """Two fermion levels (0 and level) and one boson of energy 1, beta = x."""
    s, z, i2 = np.array([[0., 1.], [0., 0.]]), np.diag([1., -1.]), np.eye(2)
    ib = np.eye(nb)
    c0 = np.kron(np.kron(s, i2), ib)
    c1 = np.kron(np.kron(z, s), ib)
    b = np.kron(np.eye(4), np.diag(np.sqrt(np.arange(1., nb)), 1))
    free = level * c1.T @ c1 + b.T @ b
    H = free + g * (b + b.T) @ (c0.T @ c1 + c1.T @ c0)
    number = c0.T @ c0 + c1.T @ c1
    rho = np.exp(-x * np.diag(free - mu * number))
    rho /= rho.sum()
    op, moments = c0, []
    for _ in range(3):
        op = op @ H - H @ op
        moments.append(np.sum(rho * np.diag(op @ c0.T + c0.T @ op)) / g**2)
    # spectral weights at level-1 (absorption) and level+1 (emission)
    return np.linalg.solve([[1, 1], [level - 1, level + 1]], moments[1:])


x_t, level_t, mu_t = 1.35, 0.7, 0.2
w_abs, w_em = thermal_weights(x_t, level_t, mu_t)
n_t, f_t = 1 / np.expm1(x_t), expit(-x_t * (level_t - mu_t))
assert abs(w_abs - (n_t + f_t)) < 1e-9
assert abs(w_em - (n_t + 1 - f_t)) < 1e-9


# ---- Test: imaginary part of the self-energy by quadrature -----------------
def smeared_shell(available, eta, power):
    """int dq q^power * eta/((q^2-available)^2+eta^2); available = energy left
    for the final kinetic energy: +1 absorption, -1 emission at the bottom."""
    peak = np.sqrt(available) if available > 0 else 1.0
    fun = lambda q: q**power * eta / ((q * q - available)**2 + eta**2)
    return quad(fun, 0, 50, points=[peak], limit=1000)[0]


eta_t, alpha_t = 1e-3, 0.07
for occ in (0.2, 1.0):
    width = 2 * (2 * alpha_t / np.pi) * (occ * smeared_shell(1, eta_t, 0)
                                       + (occ + 1) * smeared_shell(-1, eta_t, 0))
    # tolerance: the finite smearing leaves an error of relative order eta
    assert abs(width / (2 * alpha_t * occ) - 1) < 5e-3
false_width = 2 * (2 * alpha_t / np.pi) * smeared_shell(-1, eta_t, 0)
assert abs(false_width / (alpha_t * eta_t) - 1) < 1e-3
# constant (nonpolar) coupling: absorption survives, emission dies with eta
assert abs(smeared_shell(1, eta_t, 2) / (np.pi / 2) - 1) < 5e-3
assert smeared_shell(-1, eta_t, 2) < 2 * eta_t
# a second valley lying 3 w0 lower: emission has a shell, so a width at T = 0
assert abs(smeared_shell(3 - 1, eta_t, 2) / (np.pi / 2 * np.sqrt(2)) - 1) < 5e-3


# ---- Test: widths away from the band bottom --------------------------------
def width_at_k(k, sign, smear=0.01):
    """Golden-rule sum for alpha = 1 and unit phonon factor, Gaussian delta;
    sign = -1 absorption, +1 emission; angle integral done for each q."""
    q = np.linspace(1e-4, 8, 200001)
    upper = ndtr((q * q + 2 * k * q + sign) / smear)
    lower = ndtr((q * q - 2 * k * q + sign) / smear)
    return 2 * trapezoid((upper - lower) / (2 * k * q), q)


for k in (0.3, np.sqrt(0.5), np.sqrt(2)):
    assert abs(width_at_k(k, -1) / (2 * np.arcsinh(k) / k) - 1) < 1e-3
assert width_at_k(np.sqrt(0.5), 1) < 1e-10
k2 = np.sqrt(2)
assert abs(width_at_k(k2, 1) / (2 * np.arccosh(k2) / k2) - 1) < 1e-3


# ---- Test: Schroedinger evolution with one phonon exchanged ----------------
def survival(alpha, occ, points=500, qmax=4.0):
    dq = qmax / points
    q = (np.arange(points) + 0.5) * dq
    g = np.sqrt(2 * alpha / np.pi * dq)
    H = np.diag(np.concatenate(([0.0], q * q - 1, q * q + 1)))
    H[0, 1:] = np.repeat([g * np.sqrt(occ), g * np.sqrt(occ + 1)], points)
    H[1:, 0] = H[0, 1:]
    energy, vec = np.linalg.eigh(H)
    t = np.linspace(40, 200, 401)
    prob = np.abs(np.exp(-1j * np.outer(t, energy)) @ vec[0]**2)**2
    return -np.polyfit(t, np.log(prob), 1)[0], prob.mean()


alpha_d = 0.01
rate_cold, prob_cold = survival(alpha_d, 0.0)
assert abs(rate_cold) < 1e-5
assert abs(prob_cold - (1 - alpha_d)) < 1e-3
occ_list = (0.25, 0.5, 1.0)
rates = [survival(alpha_d, occ)[0] for occ in occ_list]
for occ, rate in zip(occ_list, rates):
    # tolerance: the evolution also holds terms of higher order in alpha
    assert abs(rate / (2 * alpha_d * occ) - 1) < 0.03

# ---- Worked example: round model parameters --------------------------------
mass, w0, eps_inf, eps_0 = 0.07, 35.0, 11.0, 13.0
kappa = 1 / eps_inf - 1 / eps_0
w_au = w0 / hartree_meV
alpha = kappa * np.sqrt(mass / (2 * w_au))
q0_au = np.sqrt(2 * mass * w_au)
q0_nm = q0_au / (bohr * 1e9)

# Test: polar coupling against the static energy of a charge in the lattice
volume = 1e6
g2 = 4 * np.pi * alpha * w_au**2 / (q0_au * q0_au**2 * volume)
ladder = np.diag(np.sqrt(np.arange(1., 60)), 1)
osc = w_au * ladder.T @ ladder + np.sqrt(g2) * (ladder + ladder.T)
static = 0.5 * 4 * np.pi / (volume * q0_au**2) * (1 / eps_0 - 1 / eps_inf)
assert abs(np.linalg.eigvalsh(osc)[0] / static - 1) < 1e-8


def gamma(T, energy=w0):
    a = kappa * np.sqrt(mass * hartree_meV / (2 * energy))
    return 2 * a * energy * bose(energy, T)


# Test: the same width from the momentum sum in atomic units
q = np.linspace(1e-6, 3 * q0_au, 200001)
smear = 0.01 * w_au
delta = np.exp(-0.5 * ((q * q / (2 * mass) - w_au) / smear)**2)
delta /= smear * np.sqrt(2 * np.pi)
coupling = 2 * np.pi * w_au * kappa / q**2
summed = 2 * np.pi * trapezoid(4 * np.pi * q**2 / (2 * np.pi)**3
                               * coupling * delta, q)
assert abs(summed * hartree_meV * bose(w0, 300) / gamma(300) - 1) < 1e-3

print("Model: mass %.2f m_e, phonon %.1f meV" % (mass, w0))
print("Dielectric constants: high-freq. %.1f, static %.1f" % (eps_inf, eps_0))
print("Coupling constant alpha = %.4f" % alpha)
print("Absorbed wavevector q0 = %.4f 1/nm" % q0_nm)
for T in (0, 77, 200, 300, 400):
    life = "infinite" if T == 0 else "%.4g ps" % (
        sc.hbar / (gamma(T) * meV) * 1e12)
    print("T %3d K: n = %.5f, width = %.4f meV, lifetime %s"
          % (T, bose(w0, T), gamma(T), life))
print("Width at 300 K = %.3e eV" % (gamma(300) * 1e-3))
print("Classical 2 alpha kT at 300 K = %.3f meV" % (2 * alpha * kB_meV * 300))
print("T=0 width at kinetic energy 2 w0 = %.3f meV"
      % (2 * alpha * w0 * np.arccosh(k2) / k2))
eta_ex = 5.0
false_ex = 2 * w0 * (2 * alpha / np.pi) * smeared_shell(-1, eta_ex / w0, 0)
print("False T=0 width, smearing %.1f meV: %.3f meV" % (eta_ex, false_ex))
print("  small-smearing estimate alpha*eta = %.3f meV" % (alpha * eta_ex))
print("Evolution test (w0 = 1): alpha = %.3f" % alpha_d)
print("  n = 0: mean survival probability %.4f" % prob_cold)
for occ, rate in zip(occ_list, rates):
    print("  n = %.2f: decay rate %.5f, formula %.5f"
          % (occ, rate, 2 * alpha_d * occ))

# ---- Sizes of neglected effects --------------------------------------------
m_si = mass * sc.m_e


def filling(density_cm3, T):
    """Chemical potential from the band bottom (meV), and f(w0)/n(w0)."""
    states = 2 * (m_si * sc.k * T / (2 * np.pi * sc.hbar**2))**1.5
    ratio = density_cm3 * 1e6 / states

    def excess(h):
        val = quad(lambda y: 2 * y * y * expit(h - y * y), 0, 9, limit=200)[0]
        return 2 / np.sqrt(np.pi) * val - ratio
    h = brentq(excess, -30, 30)
    return h * kB_meV * T, expit(h - w0 / (kB_meV * T)) / bose(w0, T)


for density in (1e14, 1e17):
    for T in (300, 77):
        mu, extra = filling(density, T)
        print("Filling %.0e cm^-3, %d K: mu %.1f meV, f/n = %.2e"
              % (density, T, mu, extra))

nonpar = 0.6e-3                      # 1/meV, rough
k_of_E = lambda E, a: np.sqrt(E * (1 + a * E))
slope = lambda a: (k_of_E(w0 + 0.01, a) - k_of_E(w0 - 0.01, a)) / 0.02
print("Nonparabolicity %.1f 1/eV, Bloch overlap held fixed: width change %+.1f %%"
      % (nonpar * 1e3, 100 * (slope(nonpar) / slope(0.0) - 1)))
print("Phonon softer by 1 %%: width change at 300 K %+.1f %%"
      % (100 * (gamma(300, 0.99 * w0) / gamma(300) - 1)))
lattice_nm = 0.57
print("Lattice constant %.2f nm: q0/(2 pi/a) = %.3f"
      % (lattice_nm, q0_nm * lattice_nm / (2 * np.pi)))
satellite = 300.0
print("Satellite valley %.0f meV up = %.1f phonon energies"
      % (satellite, satellite / w0))
print("Next-order scale alpha(2n+1) at 300 K = %.3f"
      % (alpha * (2 * bose(w0, 300) + 1)))

# acoustic deformation scattering (elastic) of an electron with energy kT
D_eV, rho, sound, T = 7.0, 5300.0, 5000.0, 300.0
kT = sc.k * T
k_th = np.sqrt(2 * m_si * kT) / sc.hbar
dos = m_si * k_th / (2 * np.pi**2 * sc.hbar**2)
acoustic = 2 * np.pi * (D_eV * sc.e)**2 * kT / (rho * sound**2) * dos
print("Acoustic inputs: D %.1f eV, rho %.0f kg/m^3, v %.0f m/s"
      % (D_eV, rho, sound))
print("Acoustic width, thermal electron, 300 K = %.3f meV" % (acoustic / meV))

# piezoelectric phonons alone at the band bottom, static and self-consistent;
# optical damping, left out of the denominator here, reduces the added width:
# Sigma = (2 w/pi) int dx/(-Sigma - x^2), solved by -w^(2/3) exp(i pi/3)
w_s = 0.8
sigma = -w_s**(2 / 3) * np.exp(1j * np.pi / 3)
kernel = lambda y: 1 / (-sigma - y * y)
integral = (quad(lambda y: kernel(y).real, 0, np.inf)[0]
            + 1j * quad(lambda y: kernel(y).imag, 0, np.inf)[0])
assert abs(2 * w_s / np.pi * integral - sigma) < 1e-6
K2 = 0.003
e2_eps = sc.e**2 / (eps_0 * sc.epsilon_0)
w_pz = e2_eps * K2 * kT * np.sqrt(2 * m_si) / (4 * np.pi * sc.hbar)
print("Piezo phonons alone, K^2 = %.3f: bottom width, 300 K = %.2f meV"
      % (K2, np.sqrt(3) * w_pz**(2 / 3) / meV))

# rms potential of randomly placed charged centres with Debye screening
centres = 1e14
N = centres * 1e6
qD = np.sqrt(N * e2_eps / kT)
variance = N * e2_eps**2 * quad(
    lambda y: y * y / (2 * np.pi**2 * (y * y + 1)**2), 0, np.inf)[0] / qD
assert abs(variance / (N * e2_eps**2 / (8 * np.pi * qD)) - 1) < 1e-6
print("Charged centres %.0e cm^-3: rms potential, 300 K = %.2f meV"
      % (centres, np.sqrt(variance) / meV))

print("success")
```

Output:

```
Model: mass 0.07 m_e, phonon 35.0 meV
Dielectric constants: high-freq. 11.0, static 13.0
Coupling constant alpha = 0.0730
Absorbed wavevector q0 = 0.2536 1/nm
T   0 K: n = 0.00000, width = 0.0000 meV, lifetime infinite
T  77 K: n = 0.00515, width = 0.0263 meV, lifetime 25.05 ps
T 200 K: n = 0.15105, width = 0.7714 meV, lifetime 0.8532 ps
T 300 K: n = 0.34815, width = 1.7780 meV, lifetime 0.3702 ps
T 400 K: n = 0.56804, width = 2.9010 meV, lifetime 0.2269 ps
Width at 300 K = 1.778e-03 eV
Classical 2 alpha kT at 300 K = 3.772 meV
T=0 width at kinetic energy 2 w0 = 3.183 meV
False T=0 width, smearing 5.0 meV: 0.360 meV
  small-smearing estimate alpha*eta = 0.365 meV
Evolution test (w0 = 1): alpha = 0.010
  n = 0: mean survival probability 0.9903
  n = 0.25: decay rate 0.00499, formula 0.00500
  n = 0.50: decay rate 0.00999, formula 0.01000
  n = 1.00: decay rate 0.01996, formula 0.02000
Filling 1e+14 cm^-3, 300 K: mu -218.3 meV, f/n = 1.60e-04
Filling 1e+14 cm^-3, 77 K: mu -42.5 meV, f/n = 1.65e-03
Filling 1e+17 cm^-3, 300 K: mu -37.8 meV, f/n = 1.62e-01
Filling 1e+17 cm^-3, 77 K: mu 7.1 meV, f/n = 2.87e+00
Nonparabolicity 0.6 1/eV, Bloch overlap held fixed: width change +3.1 %
Phonon softer by 1 %: width change at 300 K +1.3 %
Lattice constant 0.57 nm: q0/(2 pi/a) = 0.023
Satellite valley 300 meV up = 8.6 phonon energies
Next-order scale alpha(2n+1) at 300 K = 0.124
Acoustic inputs: D 7.0 eV, rho 5300 kg/m^3, v 5000 m/s
Acoustic width, thermal electron, 300 K = 0.098 meV
Piezo phonons alone, K^2 = 0.003: bottom width, 300 K = 0.89 meV
Charged centres 1e+14 cm^-3: rms potential, 300 K = 1.82 meV
success
```
